**Valley selection rules for electronic Raman scattering from shallow donors**

The program treats scattering from 1s(A1), with amplitude $R_f=\sum_j a_j^f a_j^0\,\mathbf e_s\cdot m_0M_j^{-1}\cdot\mathbf e_i$, where $j$ labels valleys, $a_j$ are valley amplitudes, $M_j$ is the mass tensor, and $\mathbf e_i,\mathbf e_s$ are the incident and scattered polarizations. It asserts that band curvatures from finite differences agree with the slow-light two-photon band sum in a local pseudopotential model. It labels the eigenstates of the valley-coupling matrices by their $T_d$ characters and asserts that their Raman strengths agree with the closed formulas for random polarizations. The silicon 1s(T2) strength vanishes within tolerance, also at the finite photon energy, while an artificial tensor that is odd between opposite valleys makes it nonzero. The output shows 1s(E) as the bright level in silicon and 1s(T2) in germanium, with cross-sections of about $3.2\times10^{-25}$ and $9.1\times10^{-25}$ cm²/sr in the chosen geometries. It also sizes interband resonance, envelope motion, intervalley overlap, photon momentum, envelope contraction and thermal population. The envelope estimates use isotropic hydrogenic 1s functions. For a real donor, whose envelope is anisotropic and drawn in by the core, they understate the contraction loss several times over and can also understate the intervalley overlap by a large factor. The donor couplings and binding energies are rough inputs, and the band model omits spin-orbit coupling.

## Check in Python

```python
"""
Electronic Raman scattering from the 1s(A1) state of a shallow donor.

Result under test: the amplitude to a 1s state f is
    R_f = sum_j a_fj a_0j  e_s . (m0 M_j^-1) . e_i      (units of r0),
where j runs over valleys, a are valley amplitudes (0 = A1 ground state),
M_j is the valley mass tensor, and e_i, e_s are real polarizations.
With d = m0/m_l - m0/m_t the summed strengths S = sum_f R_f^2 are
    Si: S_E  = d^2/3 [sum_i (es_i ei_i)^2 - (es.ei)^2/3],  S_T2 = 0
    Ge: S_T2 = d^2/9 sum_{i<k} (es_i ei_k + es_k ei_i)^2,  no 1s(E).
Valley tensors come from a local empirical-pseudopotential band model
without spin-orbit coupling. Wave vectors are in units of 2 pi / a.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import roots_laguerre, eval_genlaguerre, gammaln

RY = const.value("Rydberg constant times hc in eV")
BOHR_NM = const.value("Bohr radius") * 1e9
R0_CM = const.value("classical electron radius") * 100
KB_MEV = const.k / const.e * 1e3
HBARC_EV_NM = const.hbar * const.c / const.e * 1e9
MEV_TO_CM = 1e-3 * const.e / (const.h * const.c) / 100
BAND = 4  # lowest conduction band, counting from zero

RECIP = np.array([g for g in itertools.product(range(-7, 8), repeat=3)
                  if len({x % 2 for x in g}) == 1])


class ValleyBands:
    """Plane-wave band model with a fixed basis centred on one valley."""

    def __init__(self, centre, lattice_nm, form_factors):
        norm2 = np.sum((RECIP + np.asarray(centre)) ** 2, axis=1)
        self.g = RECIP[norm2 < 21.0]
        self.scale = (2 * np.pi * BOHR_NM / lattice_nm) ** 2
        diff = self.g[:, None, :] - self.g[None, :, :]
        length2 = np.sum(diff ** 2, axis=2)
        phase = np.cos(np.pi / 4 * diff.sum(axis=2))
        self.potential = np.zeros(length2.shape)
        for shell, value in form_factors.items():
            self.potential += np.where(length2 == shell, value * phase, 0.0)

    def matrix(self, k):
        kinetic = self.scale * np.sum((self.g + k) ** 2, axis=1)
        return self.potential + np.diag(kinetic)

    def energy(self, k):
        return np.linalg.eigvalsh(self.matrix(k))[BAND]

    def curvature_tensor(self, k, h=0.002):
        """m0 M^-1 from finite differences of the band energy."""
        out = np.zeros((3, 3))
        unit = np.eye(3) * h
        for a in range(3):
            for b in range(a, 3):
                total = (self.energy(k + unit[a] + unit[b])
                         - self.energy(k + unit[a] - unit[b])
                         - self.energy(k - unit[a] + unit[b])
                         + self.energy(k - unit[a] - unit[b]))
                out[a, b] = out[b, a] = total / (8 * h * h * self.scale)
        return out

    def light_tensor(self, k, photon_ev):
        """Two-photon amplitude: A^2 term plus second-order p.A terms."""
        energy, vec = np.linalg.eigh(self.matrix(k))
        p = np.array([vec.T @ ((self.g[:, a] + k[a]) * vec[:, BAND])
                      for a in range(3)])
        other = np.arange(len(energy)) != BAND
        gap = energy[BAND] - energy[other]
        w = photon_ev / RY
        weight = 1 / (gap + w) + 1 / (gap - w)
        p = p[:, other]
        return np.eye(3) + 2 * self.scale * (p * weight) @ p.T

    def site_density_and_gap(self, k):
        """Density at a host atom (cell mean 1) and direct gap in eV."""
        energy, vec = np.linalg.eigh(self.matrix(k))
        phase = np.exp(1j * np.pi / 4 * self.g.sum(axis=1))
        density = abs(np.sum(vec[:, BAND] * phase)) ** 2
        return density, (energy[BAND] - energy[BAND - 1]) * RY


# ---- point group Td: signed permutations that keep the product xyz
TD = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            op = np.zeros((3, 3))
            for row in range(3):
                op[row, perm[row]] = signs[row]
            TD.append(op)
assert len(TD) == 24
CHARACTERS = {
    "A1": np.ones(24),
    "A2": np.array([np.linalg.det(g) for g in TD]),
    "E": np.array([np.trace(abs(g)) - 1 for g in TD]),
    "T1": np.array([np.linalg.det(g) * np.trace(g) for g in TD]),
    "T2": np.array([np.trace(g) for g in TD])}
table = np.array(list(CHARACTERS.values()))
assert np.allclose(table @ table.T / 24, np.eye(5))
# The symmetric polarizability tensor contains T2, so Td allows A1 -> T2.
sym_square = np.array([(np.trace(g) ** 2 + np.trace(g @ g)) / 2 for g in TD])
assert np.isclose(np.mean(sym_square * CHARACTERS["T2"]), 1)


def same_valley(k1, k2):
    diff = k1 - k2
    near = np.rint(diff)
    return np.allclose(diff, near, atol=1e-6) and len(set(near % 2)) == 1


def valley_permutations(valleys):
    return [np.array([[float(same_valley(g @ kj, kl)) for kj in valleys]
                      for kl in valleys]) for g in TD]


def multiplets(h_valley, perms):
    """Diagonalize and label each level by its Td characters."""
    energy, vec = np.linalg.eigh(h_valley)
    found = {}
    for level in np.unique(np.round(energy, 8)):
        states = vec[:, abs(energy - level) < 1e-6]
        chi = np.array([np.trace(states.T @ d @ states) for d in perms])
        names = [n for n, c in CHARACTERS.items()
                 if np.isclose(np.mean(c * chi), 1)]
        assert len(names) == 1
        assert np.isclose(CHARACTERS[names[0]][0], states.shape[1])
        found[names[0]] = (level, states)
    return found


def strength(states, ground, tensors, es, ei):
    per_valley = np.einsum("a,jab,b->j", es, tensors, ei)
    return float(np.sum((states.T @ (ground * per_valley)) ** 2))


def closed_form(material, d, es, ei):
    if material == "Si":
        return d**2 / 3 * (np.sum((es * ei) ** 2) - (es @ ei) ** 2 / 3)
    return d**2 / 9 * sum((es[i] * ei[k] + es[k] * ei[i]) ** 2
                          for i, k in ((0, 1), (0, 2), (1, 2)))


# ---- size estimates for an isotropic hydrogenic 1s envelope
def phase_overlap(qa):
    """<1s| exp(i q.r) |1s> with q a = qa."""
    return (1 + (qa / 2) ** 2) ** -2


for qa in (0.1, 2.0, 7.0):
    direct = quad(lambda r: 4 * r * np.exp(-2 * r) * np.sin(qa * r) / qa,
                  0, 30, limit=400)[0]
    assert abs(direct - phase_overlap(qa)) < 1e-8


def radius_overlap(ratio):
    """Overlap of two 1s envelopes whose radii have the given ratio."""
    return (2 * np.sqrt(ratio) / (1 + ratio)) ** 3


direct = quad(lambda r: 4 * 1.3**-1.5 * r * r * np.exp(-r - r / 1.3), 0, 60)[0]
assert abs(direct - radius_overlap(1.3)) < 1e-8


def envelope_polarizability(w, size=40, lam=3.0, theta=0.5):
    """Hydrogenic 1s polarizability (scaled atomic units), rotated radius."""
    x, weight = roots_laguerre(100)
    r = x / (2 * lam)
    weight = weight / (2 * lam)
    f, df = [], []
    for n in range(size):
        norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 5)
                             + 5 * np.log(2 * lam)))
        poly = eval_genlaguerre(n, 4, x)
        dpoly = -2 * lam * eval_genlaguerre(n - 1, 5, x) if n else 0 * x
        f.append(norm * r**2 * poly)
        df.append(norm * (2 * r * poly + r**2 * dpoly - lam * r**2 * poly))
    f, df = np.array(f), np.array(df)
    overlap = (f * weight) @ f.T
    kinetic = (df * weight) @ df.T / 2 + (f * weight / r**2) @ f.T
    rot = np.exp(1j * theta)
    h = kinetic / rot**2 - (f * weight / r) @ f.T / rot
    source = 2 * r**2 * rot**2.5 * np.exp(lam * r - r * rot)
    g = f @ (weight * source)
    return sum(g @ np.linalg.solve(h - (-0.5 + s * w) * overlap, g)
               for s in (1, -1)) / 3


assert abs(envelope_polarizability(0.0) - 4.5) < 1e-5

# ---- inputs: published-type local form factors (Ry), rough donor values
MODELS = {
    "Si": dict(a=0.543, ff={3: -0.21, 8: 0.04, 11: 0.08}, photon=1.0,
               bind=45.0, radius=2.0, index=3.5, masses=(0.92, 0.19)),
    "Ge": dict(a=0.566, ff={3: -0.23, 8: 0.01, 11: 0.06}, photon=0.6,
               bind=13.0, radius=4.0, index=4.0, masses=(1.6, 0.08))}
OPPOSITE_MEV, SIDE_MEV, GE_MEV = 1.5, 2.2, 0.7
TEMPERATURES = (4.0, 10.0)
X, Y = np.eye(3)[0], np.eye(3)[1]
D110 = np.array([1, 1, 0]) / np.sqrt(2)
D111 = np.ones(3) / np.sqrt(3)
GEOMETRIES = {"par [100]": (X, X), "cross [100]/[010]": (X, Y),
              "par [110]": (D110, D110), "par [111]": (D111, D111)}
rng = np.random.default_rng(4)

print(f"Si couplings: opposite {OPPOSITE_MEV}, side {SIDE_MEV} meV")
print(f"Ge coupling: {GE_MEV} meV")

for name, par in MODELS.items():
    if name == "Si":
        line = ValleyBands((0.85, 0, 0), par["a"], par["ff"])
        k0 = minimize_scalar(lambda t: line.energy(np.array([t, 0, 0])),
                             bounds=(0.6, 0.98), method="bounded",
                             options={"xatol": 1e-7}).x
        assert 0.65 < k0 < 0.95
        valleys = np.array([s * k0 * np.eye(3)[a]
                            for a in range(3) for s in (1, -1)])
    else:
        valleys = 0.5 * np.array([[1, 1, 1], [1, -1, -1],
                                  [-1, 1, -1], [-1, -1, 1]])
    count = len(valleys)
    bands = [ValleyBands(k, par["a"], par["ff"]) for k in valleys]
    tensors = np.array([b.curvature_tensor(k) for b, k in zip(bands, valleys)])
    static = np.array([b.light_tensor(k, 0.0) for b, k in zip(bands, valleys)])
    driven = np.array([b.light_tensor(k, par["photon"])
                       for b, k in zip(bands, valleys)])
    # Slow-light amplitude equals the band curvature (finite-step error).
    assert np.max(abs(tensors - static)) < 1e-3 * np.max(abs(static))

    axes = valleys / np.linalg.norm(valleys, axis=1)[:, None]
    inv_l = axes[0] @ static[0] @ axes[0]
    inv_t = (np.trace(static[0]) - inv_l) / 2
    d = inv_l - inv_t
    assert inv_l > 0 and inv_t > 0
    for n, tensor in zip(axes, tensors):
        uniaxial = inv_t * np.eye(3) + d * np.outer(n, n)
        assert np.max(abs(tensor - uniaxial)) < 1e-3 * inv_t
    site, direct_gap = bands[0].site_density_and_gap(valleys[0])
    assert site > 1e-3  # nonzero at the site: trivial little-group label

    h_valley = np.zeros((count, count))
    for i, j in itertools.permutations(range(count), 2):
        if name == "Ge":
            h_valley[i, j] = -GE_MEV
        else:
            facing = np.allclose(valleys[i], -valleys[j])
            h_valley[i, j] = -OPPOSITE_MEV if facing else -SIDE_MEV
    perms = valley_permutations(valleys)
    levels = multiplets(h_valley, perms)
    assert set(levels) == ({"A1", "E", "T2"} if name == "Si"
                           else {"A1", "T2"})
    e_ground, ground = levels["A1"][0], levels["A1"][1][:, 0]
    assert np.isclose(e_ground, min(v[0] for v in levels.values()))
    bright = "E" if name == "Si" else "T2"

    for _ in range(6):
        es, ei = rng.normal(size=(2, 3))
        es, ei = es / np.linalg.norm(es), ei / np.linalg.norm(ei)
        value = strength(levels[bright][1], ground, tensors, es, ei)
        assert abs(value - closed_form(name, d, es, ei)) < 3e-3 * d**2
        total = sum(strength(v[1], ground, tensors, es, ei)
                    for key, v in levels.items() if key != "A1")
        spread = np.var(np.einsum("a,jab,b->j", es, tensors, ei))
        assert abs(total - spread) < 1e-9 * d**2
        if name == "Si":
            for t in (tensors, driven):
                assert strength(levels["T2"][1], ground, t, es, ei) < 1e-8

    if name == "Si":
        # A Td-allowed tensor odd between opposite valleys lights up T2.
        odd = np.zeros((6, 3, 3))
        for j, n in enumerate(axes):
            a = int(np.argmax(abs(n)))
            b, c = (a + 1) % 3, (a + 2) % 3
            odd[j, b, c] = odd[j, c, b] = 0.3 * np.sign(n[a])
        for g, perm in zip(TD, perms):
            for j in range(6):
                image = int(np.argmax(perm[:, j]))
                assert np.allclose(g @ odd[j] @ g.T, odd[image])
        z = np.eye(3)[2]
        lit = strength(levels["T2"][1], ground, tensors + odd, Y, z)
        assert abs(lit - 0.3**2 / 3) < 1e-5
        assert strength(levels["E"][1], ground, tensors + odd, Y, z) < 1e-8

    shift = levels[bright][0] - e_ground
    best = "par [100]" if name == "Si" else "cross [100]/[010]"
    es, ei = GEOMETRIES[best]
    s_best = strength(levels[bright][1], ground, static, es, ei)
    sigma = R0_CM**2 * (1 - shift * 1e-3 / par["photon"]) * s_best
    ml, mt = par["masses"]
    s_rough = closed_form(name, 1 / ml - 1 / mt, es, ei)
    s_driven = strength(levels[bright][1], ground, driven, es, ei)
    w = par["photon"] * 1e3 / (2 * par["bind"])
    envelope = -w**2 * envelope_polarizability(w)
    assert abs(envelope - 1) < 0.05
    q_min = min(np.min(np.linalg.norm(valleys[i] - valleys[j] + RECIP, axis=1))
                for i, j in itertools.combinations(range(count), 2))
    q_min *= 2 * np.pi / par["a"]
    q_light = 2 * par["index"] * par["photon"] / HBARC_EV_NM
    ratio = np.sqrt(par["bind"] / (par["bind"] - shift))

    print(f"{name} inputs: a {par['a']} nm, photon {par['photon']} eV")
    print(f"{name} rough: binding {par['bind']} meV, radius {par['radius']} nm,"
          f" index {par['index']}")
    print(f"{name} valley |k|: {np.linalg.norm(valleys[0]):.3f} x 2pi/a")
    print(f"{name} direct gap at valley: {direct_gap:.2f} eV")
    print(f"{name} density at site / mean: {site:.2f}")
    print(f"{name} model m_l, m_t: {1/inv_l:.3f}, {1/inv_t:.3f} m0")
    print(f"{name} m0/m_l, m0/m_t, d: {inv_l:.3f}, {inv_t:.3f}, {d:.3f}")
    for key, (energy, states) in levels.items():
        print(f"{name} 1s({key}) x{states.shape[1]} above A1:"
              f" {energy - e_ground:.2f} meV")
    for label, (p, q) in GEOMETRIES.items():
        s = abs(strength(levels[bright][1], ground, static, p, q))
        print(f"{name} S({bright}) {label}: {s:.3f}")
    print(f"{name} Raman shift: {shift:.2f} meV = {shift*MEV_TO_CM:.1f} cm^-1")
    print(f"{name} cross-section {best}: {sigma:.2e} cm^2/sr")
    print(f"{name} S, rough masses {ml}, {mt} m0: {s_rough:.2f}")
    print(f"{name} interband intensity factor: {s_driven/s_best:.3f}")
    print(f"{name} envelope p.A intensity factor: {abs(envelope)**2:.4f}")
    print(f"{name} largest intervalley overlap: "
          f"{phase_overlap(q_min*par['radius']):.1e}")
    print(f"{name} photon-momentum intensity factor: "
          f"{phase_overlap(q_light*par['radius'])**2:.4f}")
    print(f"{name} A1-contraction intensity factor: "
          f"{radius_overlap(ratio)**2:.4f}")
    excited = []
    for temp in TEMPERATURES:
        z_up = sum(v[1].shape[1] * np.exp(-(v[0] - e_ground) / (KB_MEV * temp))
                   for key, v in levels.items() if key != "A1")
        excited.append(z_up / (1 + z_up))
    print(f"{name} excited 1s share at {TEMPERATURES[0]:.0f}, "
          f"{TEMPERATURES[1]:.0f} K: {excited[0]:.1e}, {excited[1]:.1e}")

print("done: every assertion held")
```

It prints:

```
Si couplings: opposite 1.5, side 2.2 meV
Ge coupling: 0.7 meV
Si inputs: a 0.543 nm, photon 1.0 eV
Si rough: binding 45.0 meV, radius 2.0 nm, index 3.5
Si valley |k|: 0.854 x 2pi/a
Si direct gap at valley: 3.73 eV
Si density at site / mean: 0.77
Si model m_l, m_t: 0.872, 0.184 m0
Si m0/m_l, m0/m_t, d: 1.146, 5.429, -4.283
Si 1s(A1) x1 above A1: 0.00 meV
Si 1s(T2) x3 above A1: 11.80 meV
Si 1s(E) x2 above A1: 13.20 meV
Si S(E) par [100]: 4.076
Si S(E) cross [100]/[010]: 0.000
Si S(E) par [110]: 1.019
Si S(E) par [111]: 0.000
Si Raman shift: 13.20 meV = 106.5 cm^-1
Si cross-section par [100]: 3.19e-25 cm^2/sr
Si S, rough masses 0.92, 0.19 m0: 3.88
Si interband intensity factor: 1.170
Si envelope p.A intensity factor: 1.0135
Si largest intervalley overlap: 6.4e-03
Si photon-momentum intensity factor: 0.9950
Si A1-contraction intensity factor: 0.9777
Si excited 1s share at 4, 10 K: 4.1e-15, 3.8e-06
Ge inputs: a 0.566 nm, photon 0.6 eV
Ge rough: binding 13.0 meV, radius 4.0 nm, index 4.0
Ge valley |k|: 0.866 x 2pi/a
Ge direct gap at valley: 2.04 eV
Ge density at site / mean: 4.03
Ge model m_l, m_t: 1.413, 0.092 m0
Ge m0/m_l, m0/m_t, d: 0.708, 10.892, -10.185
Ge 1s(A1) x1 above A1: 0.00 meV
Ge 1s(T2) x3 above A1: 2.80 meV
Ge S(T2) par [100]: 0.000
Ge S(T2) cross [100]/[010]: 11.525
Ge S(T2) par [110]: 11.525
Ge S(T2) par [111]: 15.367
Ge Raman shift: 2.80 meV = 22.6 cm^-1
Ge cross-section cross [100]/[010]: 9.11e-25 cm^2/sr
Ge S, rough masses 1.6, 0.08 m0: 15.67
Ge interband intensity factor: 1.193
Ge envelope p.A intensity factor: 1.0036
Ge largest intervalley overlap: 4.1e-06
Ge photon-momentum intensity factor: 0.9906
Ge A1-contraction intensity factor: 0.9890
Ge excited 1s share at 4, 10 K: 8.9e-04, 1.0e-01
done: every assertion held
```
